**Layer absorption from Poynting-flux differences, tested against Joule heat**

The program computes the fraction A of laser power absorbed in each layer of a metallic stack as the difference of normal Poynting flux at its two faces. N = n + iκ is a layer's complex index, n₀ and nₛ are the indices of the incident medium and substrate, and R and T are the reflected and transmitted fractions. It asserts that the flux differences equal the Joule heat from direct integration of the field equations, at normal incidence and at 45° in both polarizations, and that R, T and this heat sum to one. Further assertions compare a single film with an explicit sum of internal bounces, bare glass with the Brewster angle, and a thick metal with Beer-Lambert decay. The thin-film ratios of exact to Beer-Lambert absorption, |n₀+N|²/(n₀+nₛ)² with bulk reflectance and n/nₛ with true reflectance, are also asserted. For a Pt/Co/Cu/Co/Pt stack on glass at 800 nm, with rough optical constants, the output gives 2.29% absorption in copper, where Beer-Lambert with the true reflectance gives 16.86%. The last lines estimate the size of several neglected effects, including errors in the optical constants, circular dichroism and hot-electron spreading; the printed "electron bound" is the electron temperature of a thermally isolated top cobalt layer with all its absorbed heat kept in the electrons, not a strict bound once layers exchange heat.

## Verification by program

```python
# RESULT UNDER TEST
# The fraction of laser power absorbed in each layer of a metallic stack is the
# difference of the normal Poynting flux at its two faces, found with transfer
# matrices.  It equals the Joule heat in the layer, and R + T + sum(A) = 1.
# Beer-Lambert absorption fails for ultrathin films; exact / Beer-Lambert tends to
#   |n0+N|^2/(n0+ns)^2  (bulk reflectance used),   n/ns  (true reflectance used).
# Symbols: N = n + i kappa complex index, eps = N^2, k0 = 2 pi / wavelength,
#   n0, ns = indices of incident medium and substrate, E, H = tangential fields
#   (H times vacuum impedance), R, T, A = reflected, transmitted, absorbed parts.
# Time factor exp(-i omega t); lengths in nm.
import itertools
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import c, h, e, epsilon_0


def normal_index_and_admittance(N, s, pol):
    w = np.sqrt(complex(N) ** 2 - s ** 2)
    return w, (w if pol == "s" else complex(N) ** 2 / w)


def transfer(N, d, n0, ns, lam, angle=0.0, pol="s"):
    """Return R, T, A per layer, interface fields and interface fluxes."""
    k0, s = 2 * np.pi / lam, n0 * np.sin(angle)
    q0 = normal_index_and_admittance(n0, s, pol)[1].real
    E, H = 1.0 + 0j, normal_index_and_admittance(ns, s, pol)[1]
    fields = [(E, H)]
    for Nj, dj in zip(N[::-1], d[::-1]):
        w, q = normal_index_and_admittance(Nj, s, pol)
        co, si = np.cos(k0 * w * dj), np.sin(k0 * w * dj)
        E, H = co * E - 1j * si / q * H, -1j * q * si * E + co * H
        fields.append((E, H))
    incident, reflected = (E + H / q0) / 2, (E - H / q0) / 2
    fields = np.array(fields[::-1]) / incident
    flux = (fields[:, 0] * fields[:, 1].conj()).real / q0
    R = abs(reflected / incident) ** 2
    return R, flux[-1], flux[:-1] - flux[1:], fields, flux


def integrate_fields(N, d, n0, ns, lam, angle=0.0, pol="s"):
    """Integrate the field equations and Joule heat without layer matrices."""
    k0, s = 2 * np.pi / lam, n0 * np.sin(angle)
    q0 = normal_index_and_admittance(n0, s, pol)[1].real
    E, H = 1.0 + 0j, normal_index_and_admittance(ns, s, pol)[1]
    heat, flux = [], [(E * np.conj(H)).real]
    for Nj, dj in zip(N[::-1], d[::-1]):
        eps = complex(Nj) ** 2

        def slope(z, y):
            Ez, Hz = y[0], y[1]
            if pol == "s":
                return [1j * k0 * Hz, 1j * k0 * (eps - s ** 2) * Ez,
                        k0 * eps.imag * abs(Ez) ** 2]
            normal_field = s * Hz / eps
            return [1j * k0 * (1 - s ** 2 / eps) * Hz, 1j * k0 * eps * Ez,
                    k0 * eps.imag * (abs(Ez) ** 2 + abs(normal_field) ** 2)]

        y = solve_ivp(slope, (dj, 0.0), [E, H, 0j], method="DOP853",
                      rtol=1e-11, atol=1e-13).y[:, -1]
        E, H = y[0], y[1]
        heat.append(-y[2].real)
        flux.append((E * np.conj(H)).real)
    incident, reflected = (E + H / q0) / 2, (E - H / q0) / 2
    norm = q0 * abs(incident) ** 2
    flux = np.array(flux[::-1]) / norm
    return abs(reflected / incident) ** 2, flux[-1], np.array(heat[::-1]) / norm, flux


def beer_lambert(N, d, lam, entering):
    depth = 4 * np.pi * np.imag(N) / lam * np.array(d)
    before = np.concatenate([[0.0], np.cumsum(depth)[:-1]])
    return entering * np.exp(-before) * -np.expm1(-depth)


def bulk_reflectance(N, n0):
    return abs((n0 - N) / (n0 + N)) ** 2


# ---- example: rough typical constants near 800 nm ----
lam, n0, ns = 800.0, 1.0, 1.5
names = ["Pt top", "Co top", "Cu", "Co low", "Pt low"]
N_Pt, N_Co, N_Cu = 2.8 + 4.9j, 2.5 + 4.8j, 0.25 + 5.0j
N = np.array([N_Pt, N_Co, N_Cu, N_Co, N_Pt])
d = np.array([3.0, 1.0, 10.0, 2.0, 4.0])
fluence, pulse = 1.0, 50.0            # mJ/cm2, fs
k0 = 2 * np.pi / lam
R, T, A, fields, flux = transfer(N, d, n0, ns, lam)

# ---- flux differences against integrated Joule heat, three geometries ----
worst_heat, worst_sum, oblique = 0.0, 0.0, {}
for angle, pol in [(0.0, "s"), (np.pi / 4, "s"), (np.pi / 4, "p")]:
    Rm, Tm, Am, _, _ = transfer(N, d, n0, ns, lam, angle, pol)
    Ri, Ti, heat, flux_i = integrate_fields(N, d, n0, ns, lam, angle, pol)
    worst_heat = max(worst_heat, np.max(abs(Am - heat)))
    worst_sum = max(worst_sum, abs(Rm + Tm + heat.sum() - 1))
    assert abs(Rm - Ri) < 1e-8 and abs(Tm - Ti) < 1e-8
    if angle == 0.0:
        flux_integrated = flux_i
    else:
        oblique[pol] = (Rm, Tm, Am)
assert worst_heat < 1e-8 and worst_sum < 1e-8

# ---- single film against the explicit sum of internal bounces ----
film = 10.0
r01, r12 = (n0 - N_Co) / (n0 + N_Co), (N_Co - ns) / (N_Co + ns)
t01, t10, t12 = 2 * n0 / (n0 + N_Co), 2 * N_Co / (n0 + N_Co), 2 * N_Co / (N_Co + ns)
once = np.exp(1j * k0 * N_Co * film)
bounces = sum((-r01 * r12 * once ** 2) ** m for m in range(200))
R_b = abs(r01 + t01 * t10 * r12 * once ** 2 * bounces) ** 2
T_b = ns / n0 * abs(t01 * t12 * once * bounces) ** 2
Rf, Tf, Af, _, _ = transfer([N_Co], [film], n0, ns, lam)
assert abs(Rf - R_b) < 1e-12 and abs(Tf - T_b) < 1e-12
assert abs(Af[0] - (1 - R_b - T_b)) < 1e-12

# ---- bare glass shows the Brewster angle for p light only ----
brewster = np.arctan(ns / n0)
assert transfer([], [], n0, ns, lam, brewster, "p")[0] < 1e-20
assert transfer([], [], n0, ns, lam, brewster, "s")[0] > 0.1

# ---- Beer-Lambert is right in a thick metal, also at great depth ----
slices = [5.0, 995.0, 10.0, 500.0]
A_thick = transfer([N_Co] * 4, slices, n0, ns, lam)[2]
BL_thick = beer_lambert([N_Co] * 4, slices, lam, 1 - bulk_reflectance(N_Co, n0))
assert np.allclose(A_thick[:3], BL_thick[:3], rtol=1e-8, atol=0)

# ---- interference part of the flux at the top of the copper ----
E_cu, H_cu = fields[2]
forward, backward = (E_cu + H_cu / N_Cu) / 2, (E_cu - H_cu / N_Cu) / 2
beam_part = N_Cu.real * (abs(forward) ** 2 - abs(backward) ** 2) / n0
cross_part = 2 * N_Cu.imag * (backward * np.conj(forward)).imag / n0
assert abs(beam_part + cross_part - flux_integrated[2]) < 1e-8

# ---- thin-film limits ----
limits = {}
for name, Nf in [("Co", N_Co), ("Cu", N_Cu)]:
    tiny = 1e-4
    Rt, _, At, _, _ = transfer([Nf], [tiny], n0, ns, lam)
    ratio_bulk = At[0] / beer_lambert([Nf], [tiny], lam, 1 - bulk_reflectance(Nf, n0))[0]
    ratio_true = At[0] / beer_lambert([Nf], [tiny], lam, 1 - Rt)[0]
    law_bulk, law_true = abs(n0 + Nf) ** 2 / (n0 + ns) ** 2, Nf.real / ns
    assert abs(ratio_bulk / law_bulk - 1) < 1e-4
    assert abs(ratio_true / law_true - 1) < 1e-4
    limits[name] = (law_bulk, law_true)
A_shrunk = transfer(N, 1e-5 * d, n0, ns, lam)[2]
thin_law = 4 * n0 * k0 * 1e-5 * d * (N ** 2).imag / (n0 + ns) ** 2
assert np.allclose(A_shrunk, thin_law, rtol=1e-4, atol=0)


def sheet(Nf, df):
    x, eps = k0 * df, Nf ** 2
    return 4 * n0 * x * eps.imag / abs(n0 + ns - 1j * x * eps) ** 2


def sheet_error(df):
    return sheet(N_Co, df) / transfer([N_Co], [df], n0, ns, lam)[2][0] - 1


order_ratio = sheet_error(0.04) / sheet_error(0.02)
assert 3.5 < order_ratio < 4.5        # relative error of second order in thickness

# ---- thickness scan of one Co film on glass ----
scan = []
for df in [1.0, 2.0, 5.0, 10.0, 20.0, 50.0, 100.0]:
    Rt, _, At, _, _ = transfer([N_Co], [df], n0, ns, lam)
    b1 = beer_lambert([N_Co], [df], lam, 1 - bulk_reflectance(N_Co, n0))[0]
    b2 = beer_lambert([N_Co], [df], lam, 1 - Rt)[0]
    scan.append((df, At[0], b1, b2, sheet(N_Co, df)))
assert scan[0][1] > 3 * scan[0][2]
assert abs(scan[-1][1] / scan[-1][2] - 1) < 0.01

# ---- stack: Beer-Lambert with bulk Pt reflectance and with true reflectance ----
R_Pt = bulk_reflectance(N_Pt, n0)
BL_bulk = beer_lambert(N, d, lam, 1 - R_Pt)
BL_true = beer_lambert(N, d, lam, 1 - R)

# ---- size of neglected effects ----
co_range, cu_to_co = [], []
for signs in itertools.product([0.9, 1.1], repeat=10):
    Nv = N.real * np.array(signs[:5]) + 1j * N.imag * np.array(signs[5:])
    Av = transfer(Nv, d, n0, ns, lam)[2]
    co_range.append(Av[1])
    cu_to_co.append((Av[2] / d[2]) / (Av[1] / d[1]))
assert max(cu_to_co) < 0.5            # copper stays the weak absorber per nm

Q_size, dichroism = 0.03, 0.0         # rough magneto-optical constant of Co
for phase in np.linspace(0, np.pi, 73):
    Q = Q_size * np.exp(1j * phase)
    modes = np.linalg.eigvals(np.array([[1, 1j * Q], [-1j * Q, 1]]))
    assert min(abs(modes - (1 + Q))) < 1e-12 and min(abs(modes - (1 - Q))) < 1e-12
    helicity = []
    for factor in (1 + Q, 1 - Q):
        Nh = N.copy()
        Nh[[1, 3]] = N_Co * np.sqrt(factor)
        helicity.append(transfer(Nh, d, n0, ns, lam)[2][1])
    dichroism = max(dichroism, abs(helicity[0] - helicity[1]) / np.mean(helicity))

bandwidth = 2 * np.log(2) / np.pi * (lam * 1e-9) ** 2 / (c * pulse * 1e-15) * 1e9
band_change = max(abs(transfer(N, d, n0, ns, lam + x)[2][1] / A[1] - 1)
                  for x in (-bandwidth / 2, bandwidth / 2))
A_rear = transfer(N[::-1], d[::-1], ns, n0, lam)[2][::-1]
rear_change = T * bulk_reflectance(ns, n0) * A_rear[1] / A[1]
waist = 50e3                          # nm
divergence = lam / (np.pi * waist)
angle_change = max(abs(transfer(N, d, n0, ns, lam, divergence, p)[2][1] / A[1] - 1)
                   for p in "sp")
fermi_speed = 1.0                     # nm/fs, rough
omega = 2 * np.pi * c / (lam * 1e-9)  # 1/s
excursion = fermi_speed * 1e15 / omega
density = A * fluence * 1e-3 / (d * 1e-7)             # J/cm3
mean_density = A.sum() * fluence * 1e-3 / (d.sum() * 1e-7)
heat_capacity, gamma, T0 = 3.7, 7e-4, 300.0           # J/cm3/K, J/cm3/K2, K; rough Co
lattice_rise = density[1] / heat_capacity
electron_bound = np.sqrt(T0 ** 2 + 2 * density[1] / gamma)
peak_intensity = 2 * np.sqrt(np.log(2) / np.pi) * fluence * 10 / (pulse * 1e-15)
field_Co = np.sqrt(2 * peak_intensity / (epsilon_0 * c)) * abs(fields[1, 0])
field_energy = field_Co * excursion * 1e-9            # eV for one electron charge
photon = h * c / (lam * 1e-9) / e

# ---- output ----
print(f"wavelength {lam:.0f} nm, photon energy {photon:.3f} eV, k0 {k0:.6f} 1/nm")
print(f"index: air {n0:.1f}, glass {ns:.1f}; fluence {fluence:.1f} mJ/cm2, pulse {pulse:.0f} fs")
print("layer: d (nm), n, kappa, Im eps, alpha (1/nm)   [rough constants]")
for name, dj, Nj in zip(names, d, N):
    print(f"{name}: {dj:.0f}, {Nj.real:.2f}, {Nj.imag:.2f}, {(Nj**2).imag:.2f}, {2*k0*Nj.imag:.5f}")
print("depth (nm): E/E_inc, H/E_inc, |E/E_inc|^2, flux S")
for z, (Ez, Hz), S in zip(np.concatenate([[0], np.cumsum(d)]), fields, flux):
    print(f"{z:.0f}: {Ez:.4f}, {Hz:.4f}, {abs(Ez)**2:.4f}, {S:.5f}")
print(f"R {100*R:.2f} %, T {100*T:.2f} %, total A {100*A.sum():.2f} %")
print(f"largest |flux difference - Joule heat| {worst_heat:.1e}, |R+T+Joule-1| {worst_sum:.1e}")
print("absorbed %: exact, BL bulk R, BL true R | % per nm: exact, BL true R")
for j, name in enumerate(names):
    print(f"{name}: {100*A[j]:.2f}, {100*BL_bulk[j]:.2f}, {100*BL_true[j]:.2f} | "
          f"{100*A[j]/d[j]:.3f}, {100*BL_true[j]/d[j]:.3f}")
print(f"bulk Pt R {100*R_Pt:.2f} %; BL sums: bulk R {100*BL_bulk.sum():.2f} %, true R {100*BL_true.sum():.2f} %")
print(f"Cu top flux {flux[2]:.4f} = beams {beam_part:.4f} + cross term {cross_part:.4f}")
for name, (a1, a2) in limits.items():
    print(f"thin {name} on glass, exact/BL: bulk R {a1:.3f}, true R {a2:.3f}")
print("Co film on glass, d (nm): A exact, BL bulk R, BL true R, sheet (%)")
for row in scan:
    print(f"{row[0]:.0f}: " + ", ".join(f"{100*v:.2f}" for v in row[1:]))
print(f"sheet error ratio on halving d: {order_ratio:.2f}")
for pol, (Ro, To, Ao) in oblique.items():
    print(f"45 deg {pol}: R {100*Ro:.2f} %, T {100*To:.2f} %, top Co {100*Ao[1]:.2f} %")
print(f"heat density: top Co {density[1]:.0f}, Cu {density[2]:.0f}, stack mean {mean_density:.0f} J/cm3")
print(f"top Co if isolated: lattice rise {lattice_rise:.0f} K, electron bound {electron_bound:.0f} K")
print(f"10% index errors: top Co {100*min(co_range):.2f} to {100*max(co_range):.2f} %")
print(f"same errors: Cu/Co heat per nm {min(cu_to_co):.3f} to {max(cu_to_co):.3f}")
print(f"circular dichroism of top Co, both Co layers magnetized alike, |Q| = {Q_size}: at most {100*dichroism:.2f} %")
print(f"bandwidth {bandwidth:.1f} nm: top Co changes by {100*band_change:.2f} % (fixed index)")
print(f"back-face return adds {100*rear_change:.2f} % to top Co absorption")
print(f"waist {waist/1e3:.0f} um: angle {1e3*divergence:.2f} mrad, change {100*angle_change:.5f} %")
print(f"electron path v_F/omega {excursion:.2f} nm; stack crossing {d.sum()/fermi_speed:.0f} fs")
print(f"peak field in top Co {field_Co/1e8:.2f} MV/cm; times v_F/omega {field_energy:.3f} eV")
print("verified")
```

Running it gives:

```
wavelength 800 nm, photon energy 1.550 eV, k0 0.007854 1/nm
index: air 1.0, glass 1.5; fluence 1.0 mJ/cm2, pulse 50 fs
layer: d (nm), n, kappa, Im eps, alpha (1/nm)   [rough constants]
Pt top: 3, 2.80, 4.90, 27.44, 0.07697
Co top: 1, 2.50, 4.80, 24.00, 0.07540
Cu: 10, 0.25, 5.00, 2.50, 0.07854
Co low: 2, 2.50, 4.80, 24.00, 0.07540
Pt low: 4, 2.80, 4.90, 27.44, 0.07697
depth (nm): E/E_inc, H/E_inc, |E/E_inc|^2, flux S
0: 0.2964-0.2899j, 1.7036+0.2899j, 0.1719, 0.42089
3: 0.2888-0.2532j, 1.4111+0.3536j, 0.1475, 0.31794
4: 0.2860-0.2425j, 1.3243+0.3624j, 0.1406, 0.29079
14: 0.2774-0.1569j, 0.8841-0.1441j, 0.1016, 0.26785
16: 0.2798-0.1441j, 0.7394-0.1609j, 0.0991, 0.23007
20: 0.2852-0.1258j, 0.4278-0.1887j, 0.0972, 0.14577
R 57.91 %, T 14.58 %, total A 27.51 %
largest |flux difference - Joule heat| 1.4e-15, |R+T+Joule-1| 2.7e-15
absorbed %: exact, BL bulk R, BL true R | % per nm: exact, BL true R
Pt top: 10.30, 6.01, 8.68 | 3.432, 2.893
Co top: 2.71, 1.68, 2.43 | 2.714, 2.426
Cu: 2.29, 11.67, 16.86 | 0.229, 1.686
Co low: 3.78, 1.37, 1.98 | 1.889, 0.989
Pt low: 8.43, 2.23, 3.22 | 2.108, 0.805
bulk Pt R 70.87 %; BL sums: bulk R 22.95 %, true R 33.16 %
Cu top flux 0.2908 = beams 0.0219 + cross term 0.2689
thin Co on glass, exact/BL: bulk R 5.646, true R 1.667
thin Cu on glass, exact/BL: bulk R 4.250, true R 0.167
Co film on glass, d (nm): A exact, BL bulk R, BL true R, sheet (%)
1: 10.40, 2.06, 6.77, 10.41
2: 18.06, 3.97, 12.57, 18.07
5: 30.64, 8.90, 24.78, 30.69
10: 35.92, 15.00, 33.52, 35.96
20: 33.24, 22.06, 34.42, 32.59
50: 27.60, 27.68, 28.09, 20.30
100: 28.27, 28.32, 28.28, 11.97
sheet error ratio on halving d: 3.99
45 deg s: R 67.76 %, T 10.28 %, top Co 2.16 %
45 deg p: R 47.79 %, T 19.34 %, top Co 3.28 %
heat density: top Co 271, Cu 23, stack mean 138 J/cm3
top Co if isolated: lattice rise 73 K, electron bound 930 K
10% index errors: top Co 1.82 to 3.96 %
same errors: Cu/Co heat per nm 0.057 to 0.126
circular dichroism of top Co, both Co layers magnetized alike, |Q| = 0.03: at most 6.27 %
bandwidth 18.8 nm: top Co changes by 0.11 % (fixed index)
back-face return adds 0.60 % to top Co absorption
waist 50 um: angle 5.09 mrad, change 0.00076 %
electron path v_F/omega 0.42 nm; stack crossing 20 fs
peak field in top Co 1.45 MV/cm; times v_F/omega 0.061 eV
verified
```
